# Choosing radial meshes and mixing for a relativistic LDA atom: verification in Python

```python
"""Self-consistent Dirac LDA atom on an exponential mesh, worked for iridium.

Result under test: collocation on blocks of seven equally spaced nodes in
x = ln(r/r0) gives the total energy of the stated model to below 1 microhartree.
Hartree atomic units; the rest energy is subtracted from all energies.
P, Q    large and small radial components, integral of P^2+Q^2 over r equal to 1
kappa   Dirac quantum number; n principal quantum number; c speed of light
rho     radial electron density (integrates over r to Z)
u       r*(V_Hartree + V_xc), the quantity that is mixed; V = (u - Z)/r
Model: point nucleus, relativistic local exchange, VWN correlation, no spin
polarisation, open shells spread over j in proportion to 2j+1.
"""
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from pyscf.dft import libxc

Z = 77
C_LIGHT = 1.0 / constants.fine_structure
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
SHELLS = [(1, 0, 2), (2, 0, 2), (3, 0, 2), (4, 0, 2), (5, 0, 2), (6, 0, 2),
          (2, 1, 6), (3, 1, 6), (4, 1, 6), (5, 1, 6),
          (3, 2, 10), (4, 2, 10), (5, 2, 7), (4, 3, 14)]
STATES = []                                   # (n, kappa, occupation)
for n_, l_, occ_ in SHELLS:
    if l_ > 0:
        STATES.append((n_, l_, occ_ * 2 * l_ / (4 * l_ + 2)))
    STATES.append((n_, -l_ - 1, occ_ * (2 * l_ + 2) / (4 * l_ + 2)))
assert abs(sum(s[2] for s in STATES) - Z) < 1e-12

# W[j,k]: integral from node 0 to node j of the k-th Lagrange polynomial,
# unit node spacing, found from the moments on the scaled interval [-1, 1]
nodes = np.arange(7) / 3.0 - 1.0
powers = np.arange(7)
moments = 3 * (nodes[:, None] ** (powers + 1) - (-1.0) ** (powers + 1)) / (powers + 1)
W = np.linalg.solve((nodes[:, None] ** powers).T, moments.T).T


class Mesh:
    def __init__(self, blocks, start=1e-6, rmax=50.0):
        self.blocks = blocks
        self.h = np.log(rmax * Z / start) / (6 * blocks)
        self.r = start / Z * np.exp(self.h * np.arange(6 * blocks + 1))
        self.idx = 6 * np.arange(blocks)[:, None] + np.arange(7)
        weight = np.zeros(len(self.r))
        np.add.at(weight, self.idx, self.h * np.tile(W[6], (blocks, 1)))
        self.w = weight * self.r              # weights for integrals over r

    def cumulative(self, g):
        """Running integral over x of g from the first node."""
        inc = self.h * g[self.idx] @ W.T
        offset = np.concatenate(([0.0], np.cumsum(inc[:-1, 6])))
        result = np.empty(len(g))
        result[self.idx] = inc + offset[:, None]
        return result


def block_maps(kappa, b, d, step):
    """Values at nodes 1..6 (P then Q) for unit P or unit Q at node 0.
    Equation: P' = -kappa P + b Q, Q' = kappa Q - d P."""
    sw = step[:, None, None] * W[1:]
    w0, wi = sw[:, :, 0], sw[:, :, 1:]
    matrix = np.empty((len(step), 12, 12))
    matrix[:, :6, :6] = np.eye(6) + kappa * wi
    matrix[:, :6, 6:] = -wi * b[:, None, 1:]
    matrix[:, 6:, :6] = wi * d[:, None, 1:]
    matrix[:, 6:, 6:] = np.eye(6) - kappa * wi
    rhs = np.empty((len(step), 12, 2))
    rhs[:, :6, 0] = 1 - kappa * w0
    rhs[:, :6, 1] = w0 * b[:, :1]
    rhs[:, 6:, 0] = -w0 * d[:, :1]
    rhs[:, 6:, 1] = 1 + kappa * w0
    return np.linalg.solve(matrix, rhs)


def trial(mesh, V, kappa, eps, c, last_allowed):
    """Matched trial solution; returns P, Q, energy correction, node count."""
    r, h = mesh.r, mesh.h
    b = r * (eps - V + 2 * c * c) / c
    d = r * (eps - V) / c
    mu = np.sqrt(np.maximum(kappa * kappa - b * d, 0.0))
    m = min(max(last_allowed // 6 + 1, 2), mesh.blocks - 2)
    decay = h * np.cumsum(mu[6 * m:])
    end = m + int(np.searchsorted(decay, 20.0)) // 6 + 1
    end = min(max(end, m + 2), mesh.blocks)
    idx = mesh.idx[:end].copy()
    idx[m:] = idx[m:, ::-1].copy()            # inward blocks run backwards
    step = np.full(end, h)
    step[m:] = -h
    maps = block_maps(kappa, b[idx], d[idx], step)
    ends = maps[:, [5, 11], :].tolist()
    starts = [None] * end
    p, q = 1.0, (kappa + mu[0]) / b[0]
    first = (p, q)
    for j in range(m):
        starts[j] = (p, q)
        (a11, a12), (a21, a22) = ends[j]
        p, q = a11 * p + a12 * q, a21 * p + a22 * q
    p_out, q_out = p, q
    p, q = 1.0, (kappa - mu[6 * end]) / b[6 * end]
    for j in range(end - 1, m - 1, -1):
        starts[j] = (p, q)
        (a11, a12), (a21, a22) = ends[j]
        p, q = a11 * p + a12 * q, a21 * p + a22 * q
    factor = p_out / p
    starts = np.array(starts)
    starts[m:] *= factor
    values = (maps @ starts[:, :, None])[:, :, 0]
    P, Q = np.zeros(len(r)), np.zeros(len(r))
    P[idx[:, 1:]] = values[:, :6]
    Q[idx[:, 1:]] = values[:, 6:]
    P[0], Q[0] = first
    P[6 * end], Q[6 * end] = starts[end - 1]
    norm = mesh.w @ (P * P + Q * Q)
    delta = c * p_out * (q_out - factor * q) / norm
    crossings = np.count_nonzero(P[:6 * m] * P[1:6 * m + 1] < 0)
    return P / np.sqrt(norm), Q / np.sqrt(norm), delta, crossings


search_report = {}                            # details of the latest failed search


def solve_state(mesh, V, n, kappa, eps, c):
    """Node counts select the state, Newton steps refine its energy."""
    l = kappa if kappa > 0 else -kappa - 1
    barrier = V + l * (l + 1) / (2 * mesh.r ** 2)
    low, high = -1.2 * Z * Z, -1e-5
    P = Q = np.zeros(len(mesh.r))
    delta, found, previous = np.inf, -1, np.inf
    for _ in range(100):
        allowed = np.flatnonzero(eps > barrier)
        if len(allowed) == 0:
            low = eps
        else:
            P, Q, delta, found = trial(mesh, V, kappa, eps, c, int(allowed[-1]))
            if found > n - l - 1:
                high = eps
            elif found < n - l - 1:
                low = eps
            else:
                size, scale = abs(delta), 1 + abs(eps)
                stalled = size < 1e-8 * scale and size > 0.3 * previous
                if size < 3e-11 * scale or stalled:
                    return eps + delta, P, Q, True
                previous = size
                if delta > 0:
                    low = eps
                else:
                    high = eps
                if size < 0.02 * abs(eps) or low < eps + delta < high:
                    eps += delta              # close to the root: no bracket
                    continue
        eps = -np.sqrt(low * high)
    search_report.update(n=n, kappa=kappa, energy=float(eps), correction=float(delta),
                         nodes=int(found), low=float(low), high=float(high))
    return eps, P, Q, False


def xc(density, c, relativistic=True):
    """Energy per electron and potential."""
    density = np.maximum(density, 1e-40)
    kf = (3 * np.pi ** 2 * density) ** (1 / 3)
    ex, vx = -3 * kf / (4 * np.pi), -kf / np.pi
    if relativistic:
        beta = kf / c
        eta = np.sqrt(1 + beta ** 2)
        ex = ex * (1 - 1.5 * ((beta * eta - np.arcsinh(beta)) / beta ** 2) ** 2)
        vx = vx * (-0.5 + 1.5 * np.arcsinh(beta) / (beta * eta))
    A, x0, b, cc = 0.0310907, -0.10498, 3.72744, 12.9352   # VWN parameters
    x = np.sqrt((3 / (4 * np.pi * density)) ** (1 / 3))
    X, X0, root = x * x + b * x + cc, x0 * x0 + b * x0 + cc, np.sqrt(4 * cc - b * b)
    at = np.arctan(root / (2 * x + b))
    pref = b * x0 / X0
    ec = A * (np.log(x * x / X) + 2 * b / root * at
              - pref * (np.log((x - x0) ** 2 / X) + 2 * (b + 2 * x0) / root * at))
    den = (2 * x + b) ** 2 + root ** 2
    slope = A * (2 / x - (2 * x + b) / X - 4 * b / den
                 - pref * (2 / (x - x0) - (2 * x + b) / X - 4 * (b + 2 * x0) / den))
    return ex + ec, vx + ec - x * slope / 6


def response(mesh, u, energies, c):
    """One pass: input u -> orbitals -> density -> output u and energies."""
    r, w = mesh.r, mesh.w
    V = (u - Z) / r
    rho, small, band = np.zeros(len(r)), 0.0, 0.0
    new, good = [], True
    for (n, kappa, occ), guess in zip(STATES, energies):
        eps, P, Q, ok = solve_state(mesh, V, n, kappa, guess, c)
        good = good and ok
        new.append(eps)
        rho += occ * (P * P + Q * Q)
        small += occ * (w @ (Q * Q))
        band += occ * eps
    inside = mesh.cumulative(rho * r)
    outside = mesh.cumulative(rho[::-1])[::-1]
    r_hartree = inside + r * outside
    exc, vxc = xc(rho / (4 * np.pi * r * r), c)
    hartree = 0.5 * (w @ (rho * r_hartree / r))
    e_xc, n_vxc = w @ (rho * exc), w @ (rho * vxc)
    total = band - w @ (rho * u / r) + hartree + e_xc
    info = dict(E=total, band=band, hartree=hartree, exc=e_xc, nvxc=n_vxc,
                small=small, rho=rho, eps=new, good=good,
                potential=w @ (rho * V))
    return r_hartree + r * vxc, new, info


def scf(mesh, u, c, energies=None, tol=2e-9):
    """Anderson mixing of u until the largest residual is below tol."""
    if energies is None:
        energies = [-0.3 * (Z / n) ** 2 for n, _, _ in STATES]
    inputs, residuals = [], []
    for k in range(80):
        out, energies, info = response(mesh, u, energies, c)
        f = out - u
        if np.max(np.abs(f)) < tol and info["good"]:
            info.update(u=u, passes=k + 1, mesh=mesh)
            return info
        inputs, residuals = (inputs + [u])[-8:], (residuals + [f])[-8:]
        new = u + 0.3 * f
        if k >= 3:
            dF = np.array([f - g for g in residuals[:-1]]).T
            dU = np.array([u - v for v in inputs[:-1]]).T
            theta = np.linalg.lstsq(dF, f, rcond=None)[0]
            new = new - (dU + 0.3 * dF) @ theta
        u = new
    raise RuntimeError(f"no self-consistency on {len(mesh.r)} nodes: residual "
                       f"{np.max(np.abs(f)):.3e}, states found {info['good']}, "
                       f"latest failed search {search_report}")


def transfer(info, mesh):
    """Converged u carried to another mesh as a starting guess."""
    old = np.log(info["mesh"].r)
    x = np.clip(np.log(mesh.r), old[0], old[-1])
    return CubicSpline(old, info["u"])(x)


# --- exchange-correlation: libxc in the nonrelativistic limit, and derivative
sample = np.logspace(-3, 1, 9)
ours = xc(sample, 1e5)
ref = libxc.eval_xc("LDA,VWN", sample)
assert np.max(np.abs(ours[0] - ref[0])) < 1e-7
assert np.max(np.abs(ours[1] - np.asarray(ref[1][0]).ravel())) < 1e-7
dense = np.logspace(0, 7, 8)
up, dn = dense * (1 + 1e-4), dense * (1 - 1e-4)
numeric = (up * xc(up, C_LIGHT)[0] - dn * xc(dn, C_LIGHT)[0]) / (up - dn)
analytic = xc(dense, C_LIGHT)[1]
assert np.all(np.abs(numeric - analytic) < 1e-6 * (1 + np.abs(analytic)))

# --- order of the propagator against the matrix exponential
errors = []
for count in (6, 12):
    step = 3.0 / (6 * count)
    one = block_maps(-1, np.full((1, 7), 3.0), np.full((1, 7), 4.0),
                     np.array([step]))[0][[5, 11]]
    exact = expm(3.0 * np.array([[1.0, 3.0], [-4.0, -1.0]]))
    errors.append(np.max(np.abs(np.linalg.matrix_power(one, count) - exact)))
order = np.log2(errors[0] / errors[1])
assert abs(order - 8) < 0.4

# --- eigenvalues in the bare Coulomb field against the closed formula
fine = Mesh(120)
coulomb_error = 0.0
for n, kappa, _ in STATES:
    value, _, _, ok = solve_state(fine, -Z / fine.r, n, kappa,
                                  -0.5 * (Z / n) ** 2, C_LIGHT)
    gamma = np.sqrt(kappa ** 2 - (Z / C_LIGHT) ** 2)
    closed = C_LIGHT ** 2 * (
        1 / np.sqrt(1 + (Z / C_LIGHT / (n - abs(kappa) + gamma)) ** 2) - 1)
    assert ok, f"search failed: {search_report}, closed formula {closed:.9f}"
    coulomb_error = max(coulomb_error, abs(value - closed))
assert coulomb_error < 1e-6, f"bare-Coulomb error {coulomb_error:.3e}"

# --- self-consistent atom on five meshes
runs = []
for blocks in (36, 54, 81, 120, 160):
    mesh = Mesh(blocks)
    if runs:
        guess, start_eps = transfer(runs[-1], mesh), runs[-1]["eps"]
    else:
        scaled = mesh.r * Z ** (1 / 3) / 0.8853
        guess = (Z - 1) * (1 - 1 / (1 + 0.53625 * scaled) ** 2)
        start_eps = None
    runs.append(scf(mesh, guess, C_LIGHT, start_eps))
best = runs[-1]
mesh_errors = [run["E"] - best["E"] for run in runs[:-1]]
assert all(abs(a) > abs(b) for a, b in zip(mesh_errors, mesh_errors[1:])), mesh_errors
assert abs(mesh_errors[-1]) < 1e-6, mesh_errors
step_ratio = runs[-2]["mesh"].h / best["mesh"].h
remaining_error = abs(mesh_errors[-1]) / (step_ratio ** 8 - 1)

# --- total energy from the scaling relation
scaling_energy = (-2 * C_LIGHT ** 2 * best["small"] + 4 * best["exc"]
                  - 3 * best["nvxc"])
assert abs(scaling_energy - best["E"]) < 1e-5, scaling_energy - best["E"]

# --- end cuts at nearly the finest step: a wider mesh must change nothing,
# crude cuts show the size of the effect
end_changes = []
for blocks, start, rmax in ((180, 1e-7, 80.0), (93, 1e-2, 50.0), (150, 1e-6, 12.0)):
    mesh = Mesh(blocks, start, rmax)
    run = scf(mesh, transfer(best, mesh), C_LIGHT, best["eps"])
    end_changes.append(run["E"] - best["E"])
assert abs(end_changes[0]) < 1e-6, end_changes

# --- derivative of the total energy with respect to c
mid = runs[1]
density = mid["rho"] / (4 * np.pi * mid["mesh"].r ** 2)
dc = 0.05
exc_c = [mid["mesh"].w @ (mid["rho"] * xc(density, C_LIGHT + s * dc)[0])
         for s in (1, -1)]
alpha_p = (mid["band"] + 2 * C_LIGHT ** 2 * mid["small"] - mid["potential"]) / C_LIGHT
slope_formula = (alpha_p - 4 * C_LIGHT * mid["small"]
                 + (exc_c[0] - exc_c[1]) / (2 * dc))
shifted = [scf(mid["mesh"], mid["u"], C_LIGHT + s * dc, mid["eps"])["E"]
           for s in (1, -1)]
slope_runs = (shifted[0] - shifted[1]) / (2 * dc)
assert abs(slope_formula / slope_runs - 1) < 2e-5, (slope_formula, slope_runs)

# --- energy error is quadratic, eigenvalue sum error linear, in the input error
mesh, u_star, eps_star = mid["mesh"], mid["u"], mid["eps"]
bump = np.exp(-np.log(mesh.r) ** 2)
energy_err, band_err = [], []
for size in (0.02, 0.01):
    info = response(mesh, u_star + size * bump, eps_star, C_LIGHT)[2]
    energy_err.append(info["E"] - mid["E"])
    band_err.append(info["band"] - mid["band"])
energy_ratio = energy_err[0] / energy_err[1]
band_ratio = band_err[0] / band_err[1]
assert 3.7 < energy_ratio < 4.3 and 1.85 < band_ratio < 2.15, (energy_ratio, band_ratio)

# --- dominant response eigenvalue by power iteration, then linear mixing
mode = bump / np.linalg.norm(bump)
for _ in range(30):
    out = response(mesh, u_star + 1e-4 * mode, eps_star, C_LIGHT)[0]
    image = (out - u_star) / 1e-4
    g = mode @ image
    mode = image / np.linalg.norm(image)
assert g < 0, g
alpha_limit = 2 / (1 - g)


def linear_mixing(alpha, disturbance, steps=18):
    """Residual norms of plain mixing started near the converged potential."""
    u, energies, sizes = u_star + disturbance * bump, eps_star, []
    for _ in range(steps):
        out, energies, _ = response(mesh, u, energies, C_LIGHT)
        sizes.append(np.linalg.norm(out - u))
        u = u + alpha * (out - u)
    return np.array(sizes)


# a growing run starts small to stay linear, a shrinking one large to stay
# above the rounding noise
above = linear_mixing(1.2 * alpha_limit, 1e-5)
below = linear_mixing(0.8 * alpha_limit, 1e-3)
growth = above[-1] / above[-2]
predicted_growth = abs(1 - 1.2 * alpha_limit * (1 - g))
assert abs(growth - predicted_growth) < 0.05, (growth, predicted_growth, g)
assert below[-1] < 0.5 * below[0] and below[-1] < below[-2], below

# --- size of the relativistic exchange correction at fixed density
dens = best["rho"] / (4 * np.pi * best["mesh"].r ** 2)
plain = best["mesh"].w @ (best["rho"] * xc(dens, C_LIGHT, False)[0])

print(f"Nuclear charge Z: {Z}")
print(f"Speed of light c: {C_LIGHT:.9f} a.u.")
print(f"Observed order of the block propagator: {order:.3f}")
print(f"Largest bare-Coulomb eigenvalue error: {coulomb_error:.2e} Ha")
print(f"First and last radius: {best['mesh'].r[0]:.4e}, {best['mesh'].r[-1]:.1f} bohr")
for run in runs:
    print(f"Mesh {len(run['mesh'].r)} nodes, step {run['mesh'].h:.5f}: "
          f"E = {run['E']:.7f} Ha, passes {run['passes']}")
for run, err in zip(runs, mesh_errors):
    print(f"Energy error, {len(run['mesh'].r)} nodes vs finest: {err * 1e6:.4f} microHa")
print(f"Finest mesh, error left if order is 8: {remaining_error * 1e6:.4f} microHa")
print(f"Total energy, finest mesh: {best['E']:.6f} Ha = {best['E'] * HARTREE_EV:.3f} eV")
print(f"Total energy from scaling relation: {scaling_energy:.6f} Ha")
print(f"Difference of the two: {(scaling_energy - best['E']) * 1e6:.4f} microHa")
print(f"Sum of occupied eigenvalues: {best['band']:.6f} Ha")
print(f"Hartree energy: {best['hartree']:.6f} Ha")
print(f"Exchange-correlation energy: {best['exc']:.6f} Ha")
print(f"Relativistic exchange correction, fixed density: {best['exc'] - plain:.6f} Ha")
for (n, kappa, occ), eps in zip(STATES, best["eps"]):
    if (n, kappa) in ((1, -1), (2, -1), (2, 1), (2, -2), (4, 3), (4, -4),
                      (5, 2), (5, -3), (6, -1)):
        print(f"Eigenvalue n={n} kappa={kappa:+d} occupation {occ:.1f}: {eps:.6f} Ha")
print(f"Energy change, Z*r0=1e-7 and rmax=80 bohr: {end_changes[0] * 1e6:.4f} microHa")
print(f"Energy change, Z*r0=1e-2: {end_changes[1] * 1e6:.3f} microHa")
print(f"Energy change, rmax=12 bohr: {end_changes[2] * 1e6:.3f} microHa")
print(f"dE/dc from the expectation-value formula: {slope_formula:.6f} Ha per a.u.")
print(f"dE/dc from separate self-consistent runs: {slope_runs:.6f} Ha per a.u.")
print(f"Energy change for c larger by 1e-5 a.u.: {slope_formula * 10:.2f} microHa")
print(f"Energy error, input error 0.02 and 0.01: {energy_err[0] * 1e6:.3f}, "
      f"{energy_err[1] * 1e6:.3f} microHa")
print(f"Ratio of energy errors on halving: {energy_ratio:.3f}")
print(f"Ratio of eigenvalue-sum errors on halving: {band_ratio:.3f}")
print(f"Dominant response eigenvalue g: {g:.4f}")
print(f"Largest stable linear mixing parameter: {alpha_limit:.4f}")
print(f"Residual factor at 1.2 times the limit, measured: {growth:.4f}")
print(f"Residual factor at 1.2 times the limit, predicted: {predicted_growth:.4f}")
print(f"Residual factor at 0.8 times the limit, measured: {below[-1] / below[-2]:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Nuclear charge Z: 77
Speed of light c: 137.035999178 a.u.
Observed order of the block propagator: 7.868
Largest bare-Coulomb eigenvalue error: 5.68e-07 Ha
First and last radius: 1.2987e-08, 50.0 bohr
Mesh 217 nodes, step 0.10218: E = -17812.3503545 Ha, passes 17
Mesh 325 nodes, step 0.06812: E = -17812.3476904 Ha, passes 9
Mesh 487 nodes, step 0.04541: E = -17812.3477607 Ha, passes 7
Mesh 721 nodes, step 0.03065: E = -17812.3477642 Ha, passes 6
Mesh 961 nodes, step 0.02299: E = -17812.3477644 Ha, passes 5
Energy error, 217 nodes vs finest: -2590.0683 microHa
Energy error, 325 nodes vs finest: 74.0249 microHa
Energy error, 487 nodes vs finest: 3.6978 microHa
Energy error, 721 nodes vs finest: 0.1465 microHa
Finest mesh, error left if order is 8: 0.0163 microHa
Total energy, finest mesh: -17812.347764 Ha = -484698.675 eV
Total energy from scaling relation: -17812.347764 Ha
Difference of the two: 0.2673 microHa
Sum of occupied eigenvalues: -10943.827457 Ha
Hartree energy: 6950.774397 Ha
Exchange-correlation energy: -302.617621 Ha
Relativistic exchange correction, fixed density: 35.467456 Ha
Eigenvalue n=1 kappa=-1 occupation 2.0: -2773.939739 Ha
Eigenvalue n=2 kappa=-1 occupation 2.0: -485.484655 Ha
Eigenvalue n=6 kappa=-1 occupation 2.0: -0.240952 Ha
Eigenvalue n=2 kappa=+1 occupation 2.0: -465.397045 Ha
Eigenvalue n=2 kappa=-2 occupation 4.0: -406.365923 Ha
Eigenvalue n=5 kappa=+2 occupation 2.8: -0.299648 Ha
Eigenvalue n=5 kappa=-3 occupation 4.2: -0.254380 Ha
Eigenvalue n=4 kappa=+3 occupation 6.0: -2.368077 Ha
Eigenvalue n=4 kappa=-4 occupation 8.0: -2.253354 Ha
Energy change, Z*r0=1e-7 and rmax=80 bohr: 0.0001 microHa
Energy change, Z*r0=1e-2: -6480.555 microHa
Energy change, rmax=12 bohr: 0.020 microHa
dE/dc from the expectation-value formula: 17.654926 Ha per a.u.
dE/dc from separate self-consistent runs: 17.654933 Ha per a.u.
Energy change for c larger by 1e-5 a.u.: 176.55 microHa
Energy error, input error 0.02 and 0.01: 966.951, 239.533 microHa
Ratio of energy errors on halving: 4.037
Ratio of eigenvalue-sum errors on halving: 2.000
Dominant response eigenvalue g: -1.7506
Largest stable linear mixing parameter: 0.7271
Residual factor at 1.2 times the limit, measured: 1.3996
Residual factor at 1.2 times the limit, predicted: 1.4000
Residual factor at 0.8 times the limit, measured: 0.6001
ALL CHECKS PASSED
```
